# How a 1 meV Error Changes a Classical Nucleation Barrier: a program that tests the result

```python
"""Classical nucleation barrier and an error in a small driving force.

Result under test: W = 16 pi f gamma^3 / (3 rho^2 g^2), so that an error
x*g0 in g0 gives W/W0 = (1+x)^-2, while linear propagation gives 1-2x.
g: driving free energy per product atom (eV), positive if product is favored
gamma: interface energy (eV/nm^2); rho: atoms per nm^3
theta: contact angle of a spherical cap; f: its shape factor
W: barrier (eV); N: atoms in the critical nucleus; kT: thermal energy (eV)
Barriers are found by maximizing the cap energy, rates by summing the
steady-state cluster chain; both are compared with the closed formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import logsumexp
from scipy.stats import norm

gamma, rho, theta, temperature = 0.5, 75.0, np.pi / 3, 1050.0
g0, error = 4e-3, 1e-3
kT = const.k * temperature / const.e


def cap_shape(angle):
    """Cap area, base area and volume for unit radius of curvature."""
    area = quad(lambda t: 2 * np.pi * np.sin(t), 0, angle)[0]
    volume = quad(lambda t: np.pi * np.sin(t)**3, 0, angle)[0]
    return area, np.pi * np.sin(angle)**2, volume


cap_area, base_area, cap_volume = cap_shape(theta)
# Young's equation: replacing the old interface gains gamma*cos(theta)
surface_shape = cap_area - np.cos(theta) * base_area


def critical(g, gam=gamma, curvature_length=0.0):
    """Barrier and radius from direct maximization of the cap energy."""
    def minus_energy(r):
        gam_r = gam / (1 + 2 * curvature_length / r)
        return -(gam_r * surface_shape * r**2 - rho * g * cap_volume * r**3)
    best = minimize_scalar(minus_energy, bounds=(0.1, 30.0),
                           method="bounded", options={"xatol": 1e-9})
    return -best.fun, best.x


# Young's angle minimizes the surface energy at fixed volume
def surface_at_unit_volume(angle):
    area, base, volume = cap_shape(angle)
    return (area - np.cos(theta) * base) / volume**(2 / 3)


best_angle = minimize_scalar(surface_at_unit_volume, bounds=(0.2, 2.8),
                             method="bounded", options={"xatol": 1e-8}).x
assert abs(best_angle - theta) < 1e-4

# Closed barrier and radius against direct maximization
f = (2 + np.cos(theta)) * (1 - np.cos(theta))**2 / 4
g_low, g_high = g0 - error, g0 + error
W, radius, atoms = {}, {}, {}
for g in (g_low, g0, g_high):
    W[g], radius[g] = critical(g)
    atoms[g] = rho * cap_volume * radius[g]**3
    closed = 16 * np.pi * f * gamma**3 / (3 * rho**2 * g**2)
    assert abs(W[g] / closed - 1) < 1e-8
    assert abs(radius[g] * rho * g / (2 * gamma) - 1) < 1e-5
    assert abs(atoms[g] * g / (2 * W[g]) - 1) < 1e-5
W0 = W[g0]

# Slope of the barrier is minus the number of atoms in the nucleus
step = 1e-6
slope = (critical(g0 + step)[0] - critical(g0 - step)[0]) / (2 * step)
assert abs(slope / atoms[g0] + 1) < 1e-5

# Exact remainder of the linear rule on both sides
linear, second = {}, {}
for g in (g_low, g_high):
    x = (g - g0) / g0
    linear[g] = W0 + slope * (g - g0)
    second[g] = W0 * (1 - 2 * x + 3 * x**2)
    remainder = x**2 * (3 + 2 * x) / (1 + x)**2
    assert abs((W[g] - linear[g]) / W0 - remainder) < 1e-5
    assert W[g] > linear[g]


# Steady-state rate from the cluster chain, attachment proportional to area
def log_rate(g):
    n = np.arange(1, 40001, dtype=float)
    r = (n / (rho * cap_volume))**(1 / 3)
    energy = gamma * surface_shape * r**2 - g * n
    return -logsumexp(energy / kT - (2 / 3) * np.log(n))


log_factor = {g: log_rate(g) - log_rate(g0) for g in (g_low, g_high)}
for g in log_factor:
    assert abs(log_factor[g] + (W[g] - W0) / kT) < 0.01

# Error at which the linear exponent is wrong by one kT
def linear_fault(delta):
    return (critical(g0 + delta)[0] - W0 - slope * delta) / kT - 1


limit_low = -brentq(linear_fault, -0.5 * g0, -1e-5)
limit_high = brentq(linear_fault, 1e-5, 0.5 * g0)
limit_estimate = g0 * np.sqrt(kT / (3 * W0))
assert abs(limit_low / limit_estimate - 1) < 0.15
assert abs(limit_high / limit_estimate - 1) < 0.15

# Gaussian error: mapped quantiles against random sampling
rng = np.random.default_rng(7)
sample = rng.normal(g0, error, 400000)
ratio_sample = np.full(sample.size, np.inf)
positive = sample > 0
ratio_sample[positive] = (g0 / sample[positive])**2
ratio_sample.sort()
quantile = {}
for z in (-1.96, -1.0, 1.0, 1.96):
    quantile[z] = critical(g0 - z * error)[0] / W0
    sampled = ratio_sample[int(norm.cdf(z) * sample.size)]
    assert abs(sampled / quantile[z] - 1) < 0.02
negative_linear = norm.sf(0.5 * g0 / error)
sampled_negative = np.mean(W0 + slope * (sample - g0) < 0)
assert abs(sampled_negative - negative_linear) < 0.0015


# Mean barrier over W0 from g above a cutoff (meV): grows without bound
def partial_mean(cutoff):
    mean, width = 1e3 * g0, 1e3 * error
    return quad(lambda t: mean**2 * np.exp(-t)
                * norm.pdf(np.exp(t), mean, width),
                np.log(cutoff), np.log(mean + 12 * width),
                limit=300, epsabs=1e-11, epsrel=1e-11)[0]


cut = 1e-4
growth = partial_mean(cut / 2) - partial_mean(cut)
density_zero = norm.pdf(0, 1e3 * g0, 1e3 * error)
assert abs(growth * cut / ((1e3 * g0)**2 * density_zero) - 1) < 2e-3

# Competition with a rival product of the same interface energy
g_rival = 3.2e-3
W_rival = critical(g_rival)[0]
assert W0 < W_rival < W[g_low] and linear[g_low] < W_rival

# Neglected entropy, misfit strain and curvature; uncertain interface energy.
# The curvature and gamma changes keep theta fixed and scale the flat base
# term by the same factor as the cap; other assumptions give other ratios.
entropy_for_error = error / kT
entropy_rough = 0.05
young, poisson, misfit = 110.0, 0.30, 0.005
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
unit_strain_energy = minimize_scalar(
    lambda ez: lame / 2 * (2 + ez)**2 + shear * (2 + ez**2)).fun
assert abs(unit_strain_energy * (1 - poisson) / young - 1) < 1e-8
gpa_to_ev_nm3 = 1e9 * 1e-27 / const.e
strain_cost = unit_strain_energy * misfit**2 * gpa_to_ev_nm3 / rho
g_strained = g0 - strain_cost
W_strained = critical(g_strained)[0]
ratio_strained = critical(g_strained - error)[0] / W_strained
curv = 0.1
W_curved = critical(g0, curvature_length=curv)[0]
ratio_curved = critical(g_low, curvature_length=curv)[0] / W_curved
gamma_up = critical(g0, gam=1.1 * gamma)[0] / W0
gamma_down = critical(g0, gam=0.9 * gamma)[0] / W0
assert abs(gamma_up - 1.1**3) < 1e-8 and abs(gamma_down - 0.9**3) < 1e-8

print(f"interface energy: {gamma:.2f} eV/nm^2")
print(f"atomic density: {rho:.0f} atoms/nm^3")
print(f"contact angle: {np.degrees(theta):.0f} deg; f = {f:.5f}")
print(f"temperature: {temperature:.0f} K; kT = {kT:.5f} eV")
for g in (g_low, g0, g_high):
    print(f"g = {1e3*g:.1f} meV/atom: W = {W[g]:.3f} eV"
          f" = {W[g]/kT:.2f} kT, W/W0 = {W[g]/W0:.4f}")
    print(f"  radius = {radius[g]:.3f} nm, atoms = {atoms[g]:.0f}")
print(f"slope dW/dg at 4 meV: {slope:.1f} (pure number)")
for g in (g_low, g_high):
    print(f"g = {1e3*g:.1f} meV/atom, linear W = {linear[g]:.3f} eV,"
          f" ratio {linear[g]/W0:.4f}")
    print(f"  second-order ratio = {second[g]/W0:.4f}")
    print(f"  W minus linear = {(W[g]-linear[g])/kT:.2f} kT")
    print(f"  W minus second order = {(W[g]-second[g])/kT:.2f} kT")
    print(f"  log10 rate factor, chain sum = "
          f"{log_factor[g]/np.log(10):.2f}")
    print(f"  log10 rate factor, exp(-dW/kT) = "
          f"{-(W[g]-W0)/kT/np.log(10):.2f}")
    print(f"  log10 rate factor, linear W = "
          f"{-(linear[g]-W0)/kT/np.log(10):.2f}")
    print(f"  rate factor, linearized rate = "
          f"{1-(linear[g]-W0)/kT:.1f}")
print(f"linear W off by 1 kT at error -{1e3*limit_low:.3f}"
      f" and +{1e3*limit_high:.3f} meV/atom")
print(f"estimate of that error: {1e3*limit_estimate:.3f} meV/atom")
print(f"W/W0 range, 1 sigma: {quantile[-1.0]:.3f} to {quantile[1.0]:.3f}")
print(f"W/W0 range, 1.96 sigma: {quantile[-1.96]:.3f}"
      f" to {quantile[1.96]:.3f}")
print(f"probability of g < 0: {norm.cdf(-g0/error):.2e}")
print(f"probability of negative linear W: {100*negative_linear:.2f} %")
for c in (1.0, 1e-2, 1e-3, 1e-4):
    print(f"mean W/W0 part above {c:g} meV: {partial_mean(c):.3f}")
print(f"rival at {1e3*g_rival:.1f} meV/atom: W = {W_rival:.3f} eV,"
      f" ratio {W_rival/W0:.4f}")
print(f"W(3 meV) minus rival: {(W[g_low]-W_rival)/kT:.2f} kT;"
      f" linear: {(linear[g_low]-W_rival)/kT:.2f} kT")
print(f"entropy worth 1 meV/atom: {entropy_for_error:.4f} k_B/atom")
print(f"shift from {entropy_rough:.2f} k_B/atom:"
      f" {1e3*entropy_rough*kT:.2f} meV/atom")
print(f"Young modulus {young:.0f} GPa, Poisson ratio {poisson:.2f},"
      f" misfit {100*misfit:.1f} %")
print(f"strain cost: {1e3*strain_cost:.3f} meV/atom;"
      f" W rises to {W_strained/W0:.3f} W0")
print(f"with strain, ratio for -1 meV: {ratio_strained:.3f}")
print(f"curvature length {curv:.1f} nm: W = {W_curved/W0:.3f} W0,"
      f" ratio for -1 meV: {ratio_curved:.3f}")
print(f"gamma +10 %: W/W0 = {gamma_up:.3f}; -10 %: {gamma_down:.3f}")
print("all good")
```

It prints:

```
interface energy: 0.50 eV/nm^2
atomic density: 75 atoms/nm^3
contact angle: 60 deg; f = 0.15625
temperature: 1050 K; kT = 0.09048 eV
g = 3.0 meV/atom: W = 6.464 eV = 71.44 kT, W/W0 = 1.7778
  radius = 4.444 nm, atoms = 4309
g = 4.0 meV/atom: W = 3.636 eV = 40.19 kT, W/W0 = 1.0000
  radius = 3.333 nm, atoms = 1818
g = 5.0 meV/atom: W = 2.327 eV = 25.72 kT, W/W0 = 0.6400
  radius = 2.667 nm, atoms = 931
slope dW/dg at 4 meV: -1818.1 (pure number)
g = 3.0 meV/atom, linear W = 5.454 eV, ratio 1.5000
  second-order ratio = 1.6875
  W minus linear = 11.16 kT
  W minus second order = 3.63 kT
  log10 rate factor, chain sum = -13.57
  log10 rate factor, exp(-dW/kT) = -13.57
  log10 rate factor, linear W = -8.73
  rate factor, linearized rate = -19.1
g = 5.0 meV/atom, linear W = 1.818 eV, ratio 0.5000
  second-order ratio = 0.6875
  W minus linear = 5.63 kT
  W minus second order = -1.91 kT
  log10 rate factor, chain sum = 6.28
  log10 rate factor, exp(-dW/kT) = 6.28
  log10 rate factor, linear W = 8.73
  rate factor, linearized rate = 21.1
linear W off by 1 kT at error -0.343 and +0.387 meV/atom
estimate of that error: 0.364 meV/atom
W/W0 range, 1 sigma: 0.640 to 1.778
W/W0 range, 1.96 sigma: 0.450 to 3.845
probability of g < 0: 3.17e-05
probability of negative linear W: 2.28 %
mean W/W0 part above 1 meV: 1.267
mean W/W0 part above 0.01 meV: 1.551
mean W/W0 part above 0.001 meV: 3.498
mean W/W0 part above 0.0001 meV: 22.789
rival at 3.2 meV/atom: W = 5.681 eV, ratio 1.5625
W(3 meV) minus rival: 8.65 kT; linear: -2.51 kT
entropy worth 1 meV/atom: 0.0111 k_B/atom
shift from 0.05 k_B/atom: 4.52 meV/atom
Young modulus 110 GPa, Poisson ratio 0.30, misfit 0.5 %
strain cost: 0.327 meV/atom; W rises to 1.186 W0
with strain, ratio for -1 meV: 1.888
curvature length 0.1 nm: W = 0.833 W0, ratio for -1 meV: 1.862
gamma +10 %: W/W0 = 1.331; -10 %: 0.729
all good
```
